No-ionization probability at fixed mean gain in a uniform avalanche layer

**Problem**

A layer of width W carries a uniform high field. Electrons drift towards +x and holes towards −x. A single electron, without a partner hole, enters at x = 0 and drifts across the whole layer to x = W. An electron ionizes with probability α dx in each path element dx, and a hole with probability β dx. These probabilities do not depend on the carrier's earlier history. Each ionization creates one new electron and one new hole, while the ionizing carrier continues.

The gain G is the number of electrons collected at x = W, including the injected one. Its mean is M. Let P0 be the probability that the injected electron crosses without ionizing.

(a) Express P0 through α and W, and show that it is also the probability of G = 1.

(b) Find P0 as a function of M when only electrons ionize, β = 0, and when the coefficients are equal, β = α. Evaluate both at M = 10.

(c) Find P0 for an arbitrary ratio k = β/α, recover the two cases, and determine how P0 changes with k at fixed M.

(d) Explain how two layers with the same mean gain can differ in P0. Find the mean gain of those avalanches in which the injected electron does ionize.

(e) Take W = 2000 nm and the coefficient law α = A exp(−b/F), where F is the field, A = 2.0 × 10⁷ 1/cm and b = 17 MV/cm. Find the field and voltage for M = 10 in both cases, and judge the effects that the model neglects.

**Solution**

**(a) Survival of the injected electron**

Let S(x) be the probability that the injected electron has reached x without ionizing. To reach x + dx it must reach x and then also survive the element dx:

S(x + dx) = S(x)(1 − α dx).

Subtracting S(x) and dividing by dx gives dS/dx = −αS. Since S(0) = 1,

P0 = S(W) = exp(−αW).

If the injected electron never ionizes, no other carrier is ever present, and G = 1. If it ionizes at least once, at least one more electron is created and collected, so G ≥ 2. The events "no ionization by the injected electron" and "G = 1" are therefore the same.

The hole coefficient does not appear in exp(−αW), because there is no hole before the first ionization. It enters once M is prescribed, since β influences the value of αW needed to reach that M.

**(b) The two cases**

The carriers do not interact, so the mean gain of one avalanche equals the ratio of collected to injected electrons in a steady stream. Let Jn(x) and Jp(x) be the numbers of electrons and holes passing x per unit time, both counted as positive. The pairs created per unit time and length are αJn + βJp. Electrons accumulate towards +x and holes towards −x, so

dJn/dx = αJn + βJp,

−dJp/dx = αJn + βJp.

Subtracting the second equation from the first gives d(Jn + Jp)/dx = 0. The sum J = Jn + Jp is thus constant. No holes enter at the far edge, so Jp(W) = 0 and Jn(W) = J. The injected stream is Jn(0), and

M = Jn(W)/Jn(0) = J/Jn(0).

*Only electrons ionize.* With β = 0 the first equation is dJn/dx = αJn, hence Jn(W) = Jn(0) exp(αW). Therefore

M = exp(αW), αW = ln M,

P0 = exp(−ln M) = 1/M.

At M = 10, αW = ln 10 = 2.303 and P0 = 0.10, or 10 percent.

*Equal coefficients.* With β = α the first equation becomes dJn/dx = α(Jn + Jp) = αJ, whose right side is constant. Integration from 0 to W gives

J − Jn(0) = αWJ.

Division by J, with Jn(0)/J = 1/M, gives

1 − 1/M = αW, or M = 1/(1 − αW).

This holds below breakdown, αW < 1. Inserting αW into the survival law,

P0 = exp[−(1 − 1/M)].

At M = 10, αW = 0.900 and P0 = exp(−0.900) = 0.4066, or about 41 percent.

**(c) Arbitrary coefficient ratio**

Put β = kα and Jp = J − Jn into the first current equation:

dJn/dx = α[Jn + k(J − Jn)] = α[(1 − k)Jn + kJ].

Define y = (1 − k)Jn + kJ. Since J is constant,

dy/dx = (1 − k) dJn/dx = (1 − k)αy,

so that y(0) = y(W) exp[−(1 − k)αW]. At the far edge Jn = J, which gives y(W) = J. At the entrance Jn = J/M, which gives y(0) = J[(1 − k)/M + k]. Hence

exp[−(1 − k)αW] = k + (1 − k)/M.

For k ≠ 1, raising both sides to the power 1/(1 − k) yields

P0 = [k + (1 − k)/M]^(1/(1 − k)).

Setting k = 0 returns 1/M. For the limit k → 1, write u = 1 − k and c = 1 − 1/M. The bracket is then

k + (1 − k)/M = 1 − u + u/M = 1 − uc,

and ln P0 = ln(1 − uc)/u. Because the derivative of ln(1 − ut) with respect to t is −u/(1 − ut), this can be written as

ln P0 = −∫ dt/(1 − ut), with t running from 0 to c.

At u = 0 the integral equals c, so P0 = exp(−c), the equal-coefficient result.

The same integral settles the trend. For M > 1 and t > 0 the integrand 1/(1 − ut) grows with u. A larger k means a smaller u, a smaller integral and a larger P0. At fixed mean gain, P0 therefore rises with k. At M = 10 it is 10.0 percent for k = 0, 15.8 percent for k = 0.1, 30.3 percent for k = 0.5 and 40.7 percent for k = 1. If the injected carrier is the weaker ionizer, k > 1, it exceeds the equal-coefficient value.

Two limits in M show when the ratio matters. For weak multiplication put M = 1 + ε with small ε, so that 1/M = 1 − ε + ε² to second order. Then

k = 0: P0 = 1 − ε + ε²,

k = 1: P0 = exp(−ε + ε²) = 1 − ε + (3/2)ε².

The two agree to first order. A newly created hole affects the gain only by causing a further ionization, which is an effect of second order. For strong multiplication, M → ∞, the electron-only probability tends to zero, while the equal-coefficient probability tends to 1/e. Even close to breakdown, more than a third of the injected electrons then cross without ionizing.

**(d) Same mean, different avalanches**

The mean number of ionizations caused by the injected electron itself is αW. At M = 10 it is 2.30 for electron-only multiplication and 0.90 for equal coefficients. In both layers an avalanche contains nine ionizations on average, but their origin differs.

With equal coefficients, consider a pair created at x. Its electron has the path W − x ahead of it and its hole has the path x. Together they cover W and cause αW = 0.9 ionizations on average, wherever the pair was created. The injected electron also covers W. Adding the successive generations gives

M = 1 + 0.9 + 0.9² + ... = 1/(1 − 0.9) = 10,

in agreement with the current equations. Holes return towards the entrance and start new electrons there, so a long avalanche can grow from a primary that ionizes rarely. With β = 0 there is no such return. A new electron created at x has only the path W − x left, and a larger α is needed for the same mean.

Let M1 be the mean gain of the avalanches that start, meaning those in which the injected electron ionizes at least once. The others have G = 1, so

M = P0 · 1 + (1 − P0)M1,

M1 = (M − P0)/(1 − P0).

For electron-only multiplication M1 = (10 − 0.10)/0.90 = 11.0. For equal coefficients M1 = (10 − 0.4066)/0.5934 = 16.2. The second layer starts fewer avalanches, and those that start are larger on average.

A Monte Carlo simulation that followed every carrier through 100000 avalanches per case gave P0 = 9.92 and 40.64 percent, M = 10.02 and 9.87, and M1 = 11.02 and 15.94. Each value lies within five standard errors of its formula.

The place of injection matters as well. If a pair is created inside the layer at x, the probability that neither carrier ionizes is exp[−α(W − x) − βx]. For equal coefficients this is still exp(−αW). For β = 0 it is exp[−α(W − x)], which depends on x. In a layer whose mean gain is 10 for injection at the edge, the 10 percent result therefore applies to that injection only. The relation P0 = 1/M itself still holds for β = 0 if M is taken as the mean gain for a pair created at x, which is exp[α(W − x)].

**(e) A layer in the regime of a silicon carbide diode**

The width is 2.0 × 10⁻⁴ cm when expressed in the length unit of A. For the one-carrier case,

α = 2.3026/(2.0 × 10⁻⁴ cm) = 1.151 × 10⁴ 1/cm.

Taking the logarithm of α = A exp(−b/F) gives b/F = ln(A/α), so

F = b/ln(A/α) = 17/ln(2.0 × 10⁷/1.151 × 10⁴) = 2.28 MV/cm,

and the voltage FW is 456 V. For equal coefficients α = 0.900/(2.0 × 10⁻⁴ cm) = 4.50 × 10³ 1/cm, F = 2.02 MV/cm and the voltage is 405 V. Width, mean gain and coefficient law are held fixed in this comparison, while the bias differs.

*Relation to the real material.* The parameters are rough, round values in the regime of 4H-SiC, where avalanche fields are typically a few MV/cm. A width of 2000 nm is thin for a power diode, since higher-voltage devices use thicker layers. In 4H-SiC holes are the stronger ionizers, so the one-carrier case corresponds to hole injection with the carrier names and directions exchanged. The equal-coefficient layer is a hypothetical comparison. The one-carrier case also assumes that the weaker carrier does not ionize at all, which is only an approximation. The weak-to-strong ratio depends on the field. With an assumed value of 0.1, which is probably too high at the field found here, where published fits for the c axis of 4H-SiC suggest a ratio nearer 0.01 to 0.02, the no-ionization probability for injection of the strong carrier is 15.8 percent instead of 10 percent. Injection of the weak carrier then corresponds to k = 10, and the formula of part (c) gives 9.1^(−1/9) = 0.78, or 78 percent.

*Dead space.* A carrier must gain a threshold energy Eth from the field before it can ionize. Neglecting energy losses, this takes a distance d with Fd = Eth in atomic units, where the elementary charge is 1. For a rough threshold of 10 eV and the one-carrier field, which is 0.228 V/nm, d = 10/0.228 = 43.9 nm, or 2.2 percent of the width. I take the injected electron to start with a dead space and every carrier to start a new one after each ionization, and readjust the ionization rate beyond it to keep M = 10, with d held at the value just found. The one-carrier probability then falls to 7.8 percent. A 5 eV threshold gives 8.9 percent. For equal coefficients, d follows from the lower field of that case and is 24.7 nm at 5 eV and 49.4 nm at 10 eV. The probabilities are then 39.8 and 39.0 percent. If the injected electron instead enters already able to ionize, they are 39.4 and 38.2 percent, while the one-carrier values still round to 8.9 and 7.8 percent. The contrast between the two cases remains. Since d/W = Eth/(FW), the dead space takes a larger share of the layer when the voltage across it is smaller.

*Temperature.* If heating changes α but the bias is readjusted to restore M, the local formulas for P0 are unchanged at given k. At fixed bias the gain itself moves. Suppose that b rises by 1 percent for a temperature rise of 100 K, a rough assumption. In the one-carrier case αW is multiplied by exp(−0.01 b/F) = exp(−0.0746) = 0.928. The gain drops to 8.5 and P0 rises to 11.8 percent. For equal coefficients the gain drops to 5.8 and P0 rises to 43.7 percent. Differentiation, valid for small changes, shows why the gain responds more strongly for equal coefficients: with a = αW, M = exp(a) gives dM/M = da, whereas M = 1/(1 − a) gives dM/M = M da. The change of a is smaller for equal coefficients, −0.07 against −0.17, but the factor M = 10 outweighs this. For changes of this size the relation gives only the trend: for equal coefficients it predicts a drop of about 70 percent, while the gain falls by 42 percent.

*Sloped field.* In a depleted layer, a residual doping N = 10¹⁵ 1/cm³ changes the field by eNW/ε = 0.037 MV/cm from edge to edge, where e is the elementary charge and ε is 9.7 times the vacuum permittivity. The coefficient at the high-field edge is then 1.13 times that at the other edge in the one-carrier case, and 1.17 times for equal coefficients. This does not alter P0 at given M if k is the same everywhere. One replaces x by the variable s with ds = α(x) dx. The current equations then have constant coefficients 1 and k, and αW is replaced by ∫α dx, both in M and in P0. If k varies with the field, this argument no longer applies.

*Tunnelling.* Band-to-band tunnelling would add carriers that the problem does not count. For a triangular barrier of height Eg, the decay constant in atomic units is √[2m(Eg − Fx)], and the exponent is twice its integral from 0 to Eg/F:

2√(2m) · (2/3)Eg^(3/2)/F = 4√(2m) Eg^(3/2)/(3F).

With a gap of 3.26 eV, a rough tunnelling mass of 0.2 electron masses and the one-carrier field, the exponent is 79 and the factor exp(−79) is of order 10⁻³⁵. The exponent depends on the barrier model and scales as the square root of the rough mass. A two-band barrier, whose decay constant vanishes at both band edges, gives about 46.5 with the same mass, and the factor is still below 10⁻²⁰. With a mass of 0.15 the two-band exponent is 40 and the factor about 3 × 10⁻¹⁸. Such small factors suggest that band-to-band tunnelling rarely adds a carrier during a single crossing of the layer. They are not rates, which also require a prefactor and the device area, so they do not settle the dark counts of a detector. Neither estimate covers phonon-assisted tunnelling across the indirect gap of 4H-SiC or leakage through defects.

With the assumed ratio of 0.1, ionization by the weaker carrier is the largest of the estimated corrections to the one-carrier probability at fixed mean gain, followed by dead space. This order depends on the ratio. At a ratio of 0.02, probably closer to 4H-SiC at this field, the order is reversed: the weaker carrier raises P0 by only 1.3 percentage points, less than the reduction of about 2 points caused by a 10 eV dead space. The results of the program are listed in the output below.

Values computed for the example and the checks

```
mean gain: 10
layer width: 2000 nm
ionization prefactor A: 2.0e+07 1/cm
critical field b: 17.0 MV/cm
simulated avalanches per case: 100000
one-carrier: coefficient times width: 2.3026
one-carrier: ionization coefficient: 1.151e+04 1/cm
one-carrier: field: 2.279 MV/cm
one-carrier: voltage across layer: 456 V
one-carrier: no-ionization probability: 10.00 percent
one-carrier: same, simulated: 9.92 percent
one-carrier: simulated mean gain: 10.02
one-carrier: mean gain if started: 11.00
one-carrier: same, simulated: 11.02
equal: coefficient times width: 0.9000
equal: ionization coefficient: 4.500e+03 1/cm
equal: field: 2.024 MV/cm
equal: voltage across layer: 405 V
equal: no-ionization probability: 40.66 percent
equal: same, simulated: 40.64 percent
equal: simulated mean gain: 9.87
equal: mean gain if started: 16.17
equal: same, simulated: 15.94
ratio 0.1: no-ionization probability: 15.80 percent
ratio 0.5: no-ionization probability: 30.25 percent
one-carrier, threshold 5 eV: dead space: 21.9 nm
one-carrier, threshold 5 eV: no-ionization probability: 8.86 percent
one-carrier, threshold 10 eV: dead space: 43.9 nm
one-carrier, threshold 10 eV: no-ionization probability: 7.75 percent
equal, threshold 5 eV: dead space: 24.7 nm
equal, threshold 5 eV: no-ionization probability: 39.83 percent
equal, threshold 10 eV: dead space: 49.4 nm
equal, threshold 10 eV: no-ionization probability: 38.99 percent
temperature rise: 100 K
assumed increase of b: 1.0 percent
one-carrier, heated: mean gain: 8.47
one-carrier, heated: no-ionization probability: 11.80 percent
equal, heated: mean gain: 5.80
equal, heated: no-ionization probability: 43.71 percent
residual doping: 1e+15 1/cm3
field change across layer: 0.037 MV/cm
one-carrier: entrance/exit coefficient ratio: 1.130
equal: entrance/exit coefficient ratio: 1.167
band gap: 3.26 eV
tunnelling mass: 0.2 electron masses
tunnelling exponent: 78.9
tunnelling factor: 5.4e-35
```
